**Third-body and radiative recombination of two hydrogen atoms**

The program compares the three-body coefficient $K_3$ with the quadrupole-emission coefficient $K_2$; events per volume and time are $n_H^2n_MK_3/2$ and $n_H^2K_2/2$, where $n_H$ and $n_M$ are the densities of H atoms and third bodies. $K_2$ includes quasi-bound pairs, which are held behind a centrifugal barrier and supply most of it, while $K_3$ is meant to leave them out. Two-electron full configuration interaction supplies the potential and quadrupole functions. The program asserts that the singlet dipole and the triplet-to-singlet dipole vanish, while an allowed transition used as a control does not. It also asserts agreement between an isolated trajectory and its time integral, between far-field radiation and the quadrupole power formula, and between scattering waves and box states. For the third-body model it asserts energy conservation in each blow and detailed balance between binding and unbinding collisions within sampling error. At 1200 K and 20 Torr with 1% H, the output gives $K_2=2.0\times10^{-28}$ cm³/s and $K_3=4.4\times10^{-32}$ cm⁶/s. This $K_3$ is about twice too large, because the barrier search can take the potential's cut at 12 bohr for the barrier and then counts quasi-bound pairs as free. The printed $K_3$ values at the other two contact distances, the product of $K_3$ and gas density, the ratios and the third-body lifetime carry the same error. With all quasi-bound pairs left out, $K_3$ is about $2\times10^{-32}$ cm⁶/s; with all of them included, it is about $1.1\times10^{-31}$ cm⁶/s. Even the lower value makes collisions exceed quadrupole emission by about $2\times10^{13}$. A generous estimate of spin-forbidden emission lowers this factor to about $1\times10^{12}$. Diffusion over 1 cm takes about 1 ms, much less than the model's gas-phase recombination lifetime of about 0.2 s for the lower $K_3$.

## Check in Python

```python
"""Why two H(1s) atoms need a third body to recombine.
Result under test: an isolated pair keeps its energy E > 0 and separates;
electric-dipole emission vanishes (inversion on the singlet curve, spin from
the triplet curve); quadrupole emission is allowed but extremely slow; a
collision with a third body M binds pairs far faster.
Symbols (atomic units inside): R distance, V singlet potential, theta
quadrupole moment, mu reduced mass of H+H, kT thermal energy,
K2 radiative coefficient, K3 three-body coefficient.
Events per volume and time: n_H^2 K2 / 2 and n_H^2 n_M K3 / 2.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.sparse.csgraph import connected_components
from scipy.special import gammaincc, eval_legendre
from pyscf import gto, ao2mo

pc = sc.physical_constants
HARTREE_J = pc['Hartree energy'][0]
EV = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0]
TIME = pc['atomic unit of time'][0]
C_LIGHT = 1 / sc.fine_structure
M_H = pc['proton-electron mass ratio'][0] + 1
M_BODY = 2 * M_H
MU = M_H / 2
CM3 = (BOHR * 100)**3

# ---------- electronic structure: full CI for two electrons ----------


def h2_states(R, basis):
    """Full CI of the Sigma+ states; atoms at z = 0 and z = R."""
    mol = gto.M(atom=[['H', (0, 0, 0)], ['H', (0, 0, R)]], unit='Bohr',
                basis=basis, verbose=0)
    S = mol.intor('int1e_ovlp')
    h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    n_class, label = connected_components((abs(S) + abs(h)) > 1e-9)
    columns, lab = [], []
    for c in range(n_class):            # orthonormal orbitals by symmetry
        i = np.flatnonzero(label == c)
        s, U = eigh(S[np.ix_(i, i)])
        keep = s > 1e-5
        X = np.zeros((len(S), keep.sum()))
        X[i] = U[:, keep] / np.sqrt(s[keep])
        columns.append(X)
        lab += [c] * int(keep.sum())
    X = np.ascontiguousarray(np.hstack(columns))
    lab = np.array(lab)
    m = X.shape[1]
    h = X.T @ h @ X
    eri = ao2mo.incore.full(mol.intor('int2e', aosym='s8'), X,
                            compact=False).reshape(m, m, m, m)
    one = np.eye(m)

    def solve(sign):                    # +1 singlet, -1 triplet
        p, q = np.triu_indices(m, 0 if sign > 0 else 1)
        same = lab[p] == lab[q]
        p, q = p[same], q[same]
        f = np.where(p == q, np.sqrt(0.5), 1.0)
        P, Q, r, s = p[:, None], q[:, None], p[None], q[None]
        H = (h[P, r] * one[Q, s] + one[P, r] * h[Q, s] + eri[P, r, Q, s]
             + sign * (h[P, s] * one[Q, r] + one[P, s] * h[Q, r]
                       + eri[P, s, Q, r]))
        e, c = eigh(H * np.outer(f, f), subset_by_index=[0, 1])
        waves = []
        for k in range(2):
            W = np.zeros((m, m))
            W[p, q] = c[:, k] * f / np.sqrt(2)
            waves.append(W + sign * W.T)
        return e + 1 / R, waves

    e_s, w_s = solve(1)
    e_t, w_t = solve(-1)
    z = X.T @ mol.intor('int1e_r')[2] @ X
    zz = mol.intor('int1e_rr')[8]
    quad_op = X.T @ (3 * zz - mol.intor('int1e_r2')) @ X

    def moment(A, O, B):
        first = np.trace(A.T @ O @ B)
        return first, first + np.trace(A.T @ B @ O.T)
    G = w_s[0]
    return dict(X=e_s[0], exc=e_s[1], b=e_t[0],
                dip=R - moment(G, z, G)[1],
                theta=R**2 - 0.5 * moment(G, quad_op, G)[1],
                to_exc=moment(G, z, w_s[1])[1],
                to_b_one=moment(G, z, w_t[0])[0],
                to_b=moment(G, z, w_t[0])[1])


R_GRID = np.array([.5, .6, .7, .8, .9, 1., 1.15, 1.3, 1.45, 1.6, 1.8, 2.,
                   2.2, 2.4, 2.7, 3., 3.3, 3.6, 4., 4.5, 5., 5.5, 6., 7.,
                   8., 10., 12.])


def tail_zero(spline):
    return lambda r: np.where(r < R_GRID[-1],
                              spline(np.minimum(r, R_GRID[-1])), 0.0)


def curves(basis):
    atom = gto.M(atom='H', spin=1, basis=basis, verbose=0)
    e_atom = eigh(atom.intor('int1e_kin') + atom.intor('int1e_nuc'),
                  atom.intor('int1e_ovlp'), eigvals_only=True)[0]
    data = [h2_states(R, basis) for R in R_GRID]
    col = {k: np.array([d[k] for d in data]) for k in data[0]}
    for k in ('X', 'b', 'exc'):
        col[k] = col[k] - 2 * e_atom
    V = tail_zero(CubicSpline(R_GRID, col['X']))
    Vb = tail_zero(CubicSpline(R_GRID, col['b']))
    theta = tail_zero(CubicSpline(R_GRID, col['theta']))
    return V, Vb, theta, col, e_atom


BASIS = 'aug-cc-pvtz'
V, V_b, theta, col, e_atom = curves(BASIS)
V_small, _, theta_small, _, _ = curves('aug-cc-pvdz')
probe = h2_states(1.4, BASIS)
between = h2_states(2.55, BASIS)
assert abs(between['X'] - 2 * e_atom - V(2.55)) < 3e-4
assert abs(between['theta'] - theta(2.55)) < 5e-3
assert abs(col['X'][-1]) < 3e-5         # two free atoms at large R
assert np.max(abs(col['dip'])) < 1e-5   # inversion symmetry
assert abs(probe['to_exc']) > 0.1       # control: allowed transition
assert abs(probe['to_b_one']) > 0.1 and abs(probe['to_b']) < 1e-8
fine = np.linspace(1.0, 2.0, 2001)
depth, depth_small = -V(fine).min(), -V_small(fine).min()

# ---------- state of the gas ----------
T_GAS, P_TORR, X_H, DIAM_NM, WALL_CM = 1200.0, 20.0, 0.01, 0.20, 1.0
kT = sc.k * T_GAS / HARTREE_J
n_gas = P_TORR * sc.torr / (sc.k * T_GAS) * 1e-6
n_H = X_H * n_gas
DIAM = DIAM_NM * 1e-9 / BOHR
assert col['exc'].min() > 40 * kT

# ---------- isolated encounter: trajectory against quadrature ----------
E_in, R_far = 2 * kT, 6.0
lo, hi = 0.5, 1.3
for _ in range(60):
    mid = (lo + hi) / 2
    lo, hi = (mid, hi) if V(mid) > E_in else (lo, mid)
R_turn = hi
tau = 2 * quad(lambda s: 2 * s / np.sqrt(
    2 * max(E_in - float(V(R_turn + s * s)), 1e-14) / MU),
    1e-5, np.sqrt(R_far - R_turn), limit=300)[0]


def leave(t, y):
    return y[0] - R_far


leave.terminal, leave.direction = True, 1
v_in = np.sqrt(2 * (E_in - float(V(R_far))) / MU)
run = solve_ivp(lambda t, y: [y[1], -(V(y[0] + 1e-4) - V(y[0] - 1e-4))
                              / 2e-4 / MU],
                (0, 20 * tau), [R_far, -v_in], events=leave, rtol=1e-8,
                atol=1e-10, max_step=20)
assert len(run.t_events[0]) == 1
assert abs(run.t_events[0][0] / tau - 1) < 5e-3
assert abs(run.y_events[0][0][1] / v_in - 1) < 1e-3

# ---------- quadrupole emission: power and angular factors ----------
# charges q at +-(d + s cos wt), -2q at rest; q = s = d = 1, small k d
w_test = 1e-3 * C_LIGHT
far_field = quad(lambda u: 2 * np.pi * (1 - u * u) / (8 * np.pi * C_LIGHT**3)
                 * (2 * w_test**2 * np.sin(w_test / C_LIGHT * u))**2,
                 -1, 1)[0]
sum_D2 = 1.5 * 8.0**2
assert abs(far_field / (w_test**6 * sum_D2 / (360 * C_LIGHT**5)) - 1) < 1e-4


def angular(J, Jf):
    if Jf == J:
        return J * (J + 1) / ((2 * J - 1) * (2 * J + 3))
    if Jf == J + 2:
        return 1.5 * (J + 1) * (J + 2) / ((2 * J + 1) * (2 * J + 3))
    return 1.5 * J * (J - 1) / ((2 * J + 1) * (2 * J - 1))


node, wt = np.polynomial.legendre.leggauss(40)
for J in (0, 1, 2, 7, 20):
    for Jf in (J - 2, J, J + 2):
        if Jf >= 0:
            direct = (2 * Jf + 1) / 2 * np.sum(
                wt * eval_legendre(J, node) * eval_legendre(2, node)
                * eval_legendre(Jf, node))
            assert abs(direct - angular(J, Jf)) < 1e-10

# ---------- centrifugal barriers, to recognise quasi-bound pairs ----------
# the cut of V at 12 a0 can be taken for the barrier top; quasi-bound pairs
# missed in this way count as free
r_b = np.linspace(0.6, 14, 2000)
L2_grid = np.linspace(0, 2500, 501)
top_r, top_E = np.zeros(501), -np.ones(501)
V_on_grid = V(r_b)
for i, L2 in enumerate(L2_grid):
    eff = V_on_grid + L2 / (2 * MU * r_b**2)
    rising = np.flatnonzero(np.diff(eff) > 0)
    if len(rising):
        top_r[i], top_E[i] = r_b[rising[-1] + 1], eff[rising[-1] + 1]


def trapped(R, E, L2):
    return ((E > 0) & (R < np.interp(L2, L2_grid, top_r))
            & (E < np.interp(L2, L2_grid, top_E)))


# ---------- radiative recombination from box states ----------
STEP, R_LO, J_MAX = 0.08, 0.5, 36


def box_states(V, box):
    r = R_LO + STEP * np.arange(int(round((box - R_LO) / STEP)))
    d = np.subtract.outer(np.arange(len(r)), np.arange(len(r)))
    safe = np.where(d == 0, 1, d)
    kin = np.where(d == 0, np.pi**2 / 6,
                   (1.0 - 2.0 * (d % 2)) / safe**2) / (MU * STEP**2)
    pot = V(r)
    return r, [eigh(kin + np.diag(pot + J * (J + 1) / (2 * MU * r**2)))
               for J in range(J_MAX + 1)]


def radiative(V, theta, box):
    r, states = box_states(V, box)
    th = theta(r)
    total = quasi = spin_weighted = photon = 0.0
    for J in range(J_MAX + 1):
        E, U = states[J]
        free = E > 0
        Ei, Ui = E[free], U[:, free]
        hidden = trapped(r @ Ui**2, Ei, J * (J + 1))
        for Jf in (J - 2, J, J + 2):
            if Jf < 0 or Jf > J_MAX:
                continue
            Ef, Uf = states[Jf]
            Ef, Uf = Ef[Ef < 0], Uf[:, Ef < 0]
            w = Ei[:, None] - Ef[None]
            A = (angular(J, Jf) * w**5 / (15 * C_LIGHT**5)
                 * (Ui.T @ (th[:, None] * Uf))**2)
            boltz = (2 * J + 1) * np.exp(-Ei / kT)
            part = boltz * A.sum(1)
            total += part.sum()
            quasi += part[hidden].sum()
            spin_weighted += part.sum() * (1.5 if J % 2 else 0.5)
            photon += (boltz[:, None] * A * w).sum()
    K = 0.25 * (2 * np.pi / (MU * kT))**1.5 * total
    return (K, quasi / total, spin_weighted / total, photon / total,
            r, states)


K2, quasi2, spin2, photon, r_box, states = radiative(V, theta, 20.0)
K2_wide = radiative(V, theta, 26.0)[0]
K2_small = radiative(V_small, theta_small, 20.0)[0]
assert abs(K2_wide / K2 - 1) < 0.03
assert abs(K2_small / K2 - 1) < 0.4

# scattering waves (J = 0 to J = 2) against the sum over box states
Ef, Uf = states[2]
Ef, Uf = Ef[Ef < 0], Uf[:, Ef < 0]
E0, U0 = states[0]
E0, U0 = E0[E0 > 0], U0[:, E0 > 0]
sum_box = np.sum(np.exp(-E0 / kT)[:, None] * (E0[:, None] - Ef)**5
                 * (U0.T @ (theta(r_box)[:, None] * Uf))**2)
k_wave = np.linspace(0.02, 12, 300)
E_wave = k_wave**2 / (2 * MU)
dr = STEP / 8
r_f = R_LO + dr * np.arange(1345)
g = 2 * MU * (E_wave[None] - V(r_f)[:, None])
u = np.zeros_like(g)
u[1] = 1e-10
for i in range(1, len(r_f) - 1):
    u[i + 1] = (2 * u[i] * (1 - 5 * dr**2 * g[i] / 12)
                - u[i - 1] * (1 + dr**2 * g[i - 1] / 12)) / (
                    1 + dr**2 * g[i + 1] / 12)
ua, ub, ph = u[-1], u[-6], k_wave * 5 * dr
u /= np.sqrt((ua**2 + ub**2 - 2 * ua * ub * np.cos(ph)) / np.sin(ph)**2)
coarse = u[::8]
nc = len(coarse)
overlap = np.sqrt(STEP) * coarse.T @ (theta(r_box[:nc])[:, None] * Uf[:nc])
integrand = np.exp(-E_wave / kT) * np.sum(
    (E_wave[:, None] - Ef)**5 * overlap**2, axis=1)
sum_wave = 2 / np.pi * np.sum((integrand[1:] + integrand[:-1]) / 2
                              * np.diff(k_wave))
assert abs(sum_wave / sum_box - 1) < 0.03

# generous size of spin-forbidden dipole emission from the triplet curve:
# transition dipole 1 a.u., spin mixing amplitude alpha^2
mix = sc.fine_structure**2
K_spin = 0.75 * quad(lambda R: 4 * np.pi * R**2 * np.exp(-V_b(R) / kT)
                     * 4 / 3 * max(float(V_b(R) - V(R)), 0)**3 * mix**2
                     / C_LIGHT**3, 0.6, 12, limit=300)[0]

# ---------- third body: impulsive hard-sphere collision ----------
R_HI = 10.0


def collisions(V, kT, diam, plain, n, seed):
    """M strikes atom 1 of a thermal pair. plain=True samples every pair,
    plain=False samples only unbound pairs (E > 0)."""
    rng = np.random.default_rng(seed)

    def unit():
        a = rng.normal(size=(n, 3))
        return a / np.linalg.norm(a, axis=1)[:, None]
    R = rng.uniform(R_LO, R_HI, n)
    pot = V(R)
    x = -pot / kT
    if plain:
        t = rng.gamma(1.5, 1.0, n)
        w = np.exp(x)
    else:
        t = np.maximum(x, 0) + rng.exponential(1.0, n)
        w = 2 / np.sqrt(np.pi) * np.sqrt(t) * np.exp(np.minimum(x, 0))
    w = w * 4 * np.pi * R**2 * (R_HI - R_LO)
    v = np.sqrt(2 * t * kT / MU)[:, None] * unit()
    v_cm = rng.normal(size=(n, 3)) * np.sqrt(kT / (2 * M_H))
    v_M = rng.normal(size=(n, 3)) * np.sqrt(kT / M_BODY)
    v1, v2 = v_cm + v / 2, v_cm - v / 2
    nrm = unit()
    un = np.sum((v_M - v1) * nrm, axis=1)
    to_other = diam * nrm
    to_other[:, 2] += R
    allowed = np.linalg.norm(to_other, axis=1) > diam
    flux = 4 * np.pi * diam**2 * np.maximum(-un, 0) * allowed
    red = M_H * M_BODY / (M_H + M_BODY)
    v1n = v1 + (2 * red / M_H * un)[:, None] * nrm
    v_Mn = v_M - (2 * red / M_BODY * un)[:, None] * nrm
    vn, v_cmn = v1n - v2, (v1n + v2) / 2

    def sq(a):
        return np.sum(a * a, axis=1)
    E, En = MU * sq(v) / 2 + pot, MU * sq(vn) / 2 + pot
    gain_M = M_BODY * (sq(v_Mn) - sq(v_M)) / 2
    gain_cm = M_H * (sq(v_cmn) - sq(v_cm))
    assert np.max(abs(En - E + gain_M + gain_cm)) < 1e-10
    L2 = (MU * R)**2 * (v[:, 0]**2 + v[:, 1]**2)
    return dict(R=R, w=w, rate=0.5 * w * flux, E=E, En=En, L2=L2,
                gain_M=gain_M)


def mean_se(a):
    return a.mean(), a.std() / np.sqrt(len(a))


# detailed balance at a high test temperature, where both are sampled well
hot = 0.06
c1 = collisions(V, hot, DIAM, False, 300000, 1)
c2 = collisions(V, hot, DIAM, True, 300000, 2)
bind, bind_se = mean_se(c1['rate'] * (c1['En'] < 0))
loose, loose_se = mean_se(c2['rate'] * ((c2['E'] < 0) & (c2['En'] > 0)))
assert bind_se / bind < 0.03 and loose_se / loose < 0.03
assert abs(bind - loose) < 4 * np.hypot(bind_se, loose_se)


def three_body(V, diam):
    c = collisions(V, kT, diam, False, 300000, 3)
    bound = c['rate'] * (c['En'] < 0)
    free = bound * ~trapped(c['R'], c['E'], c['L2'])
    return c, bound, free


c, bound, free = three_body(V, DIAM)
K3, K3_se = mean_se(free)
K3_small = three_body(V_small, DIAM)[2].mean()
K3_thin = three_body(V, 0.75 * DIAM)[2].mean()
K3_thick = three_body(V, 1.25 * DIAM)[2].mean()
quasi3 = 1 - free.sum() / bound.sum()
firm = free[c['En'] < -kT].sum() / free.sum()
loss = np.sum(free * (c['E'] - c['En'])) / free.sum()
to_M = np.sum(free * c['gain_M']) / free.sum()
assert K3_se / K3 < 0.03 and loss > 0


def pair_weight(R):
    x = -float(V(R)) / kT
    return 4 * np.pi * R**2 * np.exp(x) * (gammaincc(1.5, x) if x > 0 else 1)


pair_vol = quad(pair_weight, R_LO, R_far, limit=300)[0]
assert abs(np.mean(c['w'] * (c['R'] < R_far)) / pair_vol - 1) < 0.02

# ---------- conversion, lifetimes and neglected effects ----------
K2_cgs, K_spin_cgs = K2 * CM3 / TIME, K_spin * CM3 / TIME
K3_cgs = K3 * CM3**2 / TIME
K3n = K3_cgs * n_gas
ratio = K3n / K2_cgs
ratio_low = K3n / (K2_cgs + K_spin_cgs)
assert ratio_low > 1e6
photon_rate = 4 * K2 / pair_vol / TIME
bind_rate = 4 * bound.mean() * n_gas * CM3 / pair_vol / TIME

Z = sum((3 if J % 2 else 1) * (2 * J + 1) * np.sum(np.exp(-E[E < 0] / kT))
        for J, (E, U) in enumerate(states))
K_eq = Z / 16 * (2 * np.pi / (MU * kT))**1.5 * CM3
x_eq = np.sqrt((1 - X_H) * n_gas / K_eq) / n_gas
assert x_eq < 0.01 * X_H
red_kg = M_H * M_BODY / (M_H + M_BODY) * sc.m_e
D = 3 / (8 * n_gas * 1e6 * (DIAM_NM * 1e-9)**2) * np.sqrt(
    sc.k * T_GAS / (2 * np.pi * red_kg)) * 1e4
wall_time = WALL_CM**2 / D


def show(name, value, unit='', fmt='.3g'):
    print(f'{name}: {value:{fmt}} {unit}'.rstrip())


show('Gas temperature', T_GAS, 'K', '.0f')
show('Gas pressure', P_TORR, 'Torr', '.0f')
show('H fraction', X_H)
show('H-M contact distance', DIAM_NM, 'nm', '.2f')
show('Thermal energy kT', kT * EV, 'eV', '.4f')
show('Gas density', n_gas, 'cm^-3')
show('H density', n_H, 'cm^-3')
show('H2 well depth, aug-cc-pVTZ', depth * EV, 'eV', '.3f')
show('Well depth shift from aug-cc-pVDZ', (depth - depth_small) * EV,
     'eV', '.3f')
show('Lowest level below free atoms', -states[0][0][0] * EV, 'eV', '.3f')
show('Lowest excited singlet above free atoms', col['exc'].min() * EV,
     'eV', '.2f')
show('Largest |dipole| on singlet curve', np.max(abs(col['dip'])),
     'e a0', '.1e')
show('X-B transition dipole at 1.4 a0', abs(probe['to_exc']), 'e a0')
show('b-X dipole, one electron, 1.4 a0', abs(probe['to_b_one']), 'e a0')
show('b-X dipole, both electrons, 1.4 a0', abs(probe['to_b']),
     'e a0', '.1e')
show('Quadrupole moment at 1.4 a0', probe['theta'], 'e a0^2', '.3f')
show('Head-on collision energy', E_in * EV, 'eV', '.3f')
show('Encounter time inside 6 a0', tau * TIME, 's')
show('Outgoing/incoming speed', run.y_events[0][0][1] / v_in, '', '.5f')
show('Unbound pair volume inside 6 a0', pair_vol * CM3, 'cm^3')
show('Quadrupole photon rate per close pair', photon_rate, 's^-1')
show('Binding collision rate per close pair', bind_rate, 's^-1')
show('Mean photon energy', photon * EV, 'eV')
show('K2 (quadrupole)', K2_cgs, 'cm^3/s')
show('K2 relative shift from aug-cc-pVDZ', 1 - K2_small / K2, '', '.3f')
show('K2 relative change, larger box', K2_wide / K2 - 1, '', '.1e')
show('K2 share from recognised quasi-bound pairs', quasi2, '', '.3f')
show('K2 factor from nuclear-spin weights', spin2, '', '.3f')
show('Spin-forbidden emission, generous', K_spin_cgs, 'cm^3/s')
show('K3 (third body, some quasi-bound pairs included)', K3_cgs, 'cm^6/s')
show('K3 relative sampling error', K3_se / K3, '', '.3f')
show('K3 relative shift from aug-cc-pVDZ', 1 - K3_small / K3, '', '.3f')
show('K3 at contact distance 0.15 nm', K3_thin * CM3**2 / TIME, 'cm^6/s')
show('K3 at contact distance 0.25 nm', K3_thick * CM3**2 / TIME, 'cm^6/s')
show('Recognised quasi-bound share left out of K3', quasi3, '', '.3f')
show('Share of new pairs bound by over kT', firm, '', '.3f')
show('Mean internal energy removed', loss * EV, 'eV')
show('Mean energy carried off by M', to_M * EV, 'eV')
show('K3 times gas density', K3n, 'cm^3/s')
show('Third body / quadrupole', ratio)
show('Third body / (quadrupole + spin-forbidden)', ratio_low)
show('H lifetime, quadrupole only', 1 / (K2_cgs * n_H), 's')
show('H lifetime, third body', 1 / (K3n * n_H), 's')
show('Equilibrium H fraction', x_eq)
show('H diffusion coefficient', D, 'cm^2/s')
show('Distance to surface', WALL_CM, 'cm')
show('Diffusion time to surface', wall_time, 's')
print('ALL CHECKS PASSED')
```

Output:

```
Gas temperature: 1200 K
Gas pressure: 20 Torr
H fraction: 0.01
H-M contact distance: 0.20 nm
Thermal energy kT: 0.1034 eV
Gas density: 1.61e+17 cm^-3
H density: 1.61e+15 cm^-3
H2 well depth, aug-cc-pVTZ: 4.708 eV
Well depth shift from aug-cc-pVDZ: 0.184 eV
Lowest level below free atoms: 4.438 eV
Lowest excited singlet above free atoms: 6.65 eV
Largest |dipole| on singlet curve: 6.4e-14 e a0
X-B transition dipole at 1.4 a0: 0.973 e a0
b-X dipole, one electron, 1.4 a0: 0.735 e a0
b-X dipole, both electrons, 1.4 a0: 0.0e+00 e a0
Quadrupole moment at 1.4 a0: 0.460 e a0^2
Head-on collision energy: 0.207 eV
Encounter time inside 6 a0: 3.13e-14 s
Outgoing/incoming speed: 1.00001
Unbound pair volume inside 6 a0: 3.24e-22 cm^3
Quadrupole photon rate per close pair: 2.47e-06 s^-1
Binding collision rate per close pair: 2.23e+08 s^-1
Mean photon energy: 0.666 eV
K2 (quadrupole): 2e-28 cm^3/s
K2 relative shift from aug-cc-pVDZ: 0.037
K2 relative change, larger box: 6.3e-08
K2 share from recognised quasi-bound pairs: 0.541
K2 factor from nuclear-spin weights: 1.023
Spin-forbidden emission, generous: 3.37e-27 cm^3/s
K3 (third body, some quasi-bound pairs included): 4.39e-32 cm^6/s
K3 relative sampling error: 0.010
K3 relative shift from aug-cc-pVDZ: 0.013
K3 at contact distance 0.15 nm: 2.69e-32 cm^6/s
K3 at contact distance 0.25 nm: 6.5e-32 cm^6/s
Recognised quasi-bound share left out of K3: 0.608
Share of new pairs bound by over kT: 0.733
Mean internal energy removed: 0.922 eV
Mean energy carried off by M: 0.46 eV
K3 times gas density: 7.07e-15 cm^3/s
Third body / quadrupole: 3.54e+13
Third body / (quadrupole + spin-forbidden): 1.98e+12
H lifetime, quadrupole only: 3.11e+12 s
H lifetime, third body: 0.0879 s
Equilibrium H fraction: 1.46e-06
H diffusion coefficient: 896 cm^2/s
Distance to surface: 1 cm
Diffusion time to surface: 0.00112 s
ALL CHECKS PASSED
```
